# Piezoelectric field in an InGaAs well on GaAs(111) and (001)

## Question

A thin layer of In$_{0.15}$Ga$_{0.85}$As is grown between thick GaAs barriers on a GaAs(111) substrate. The layer takes over the in-plane lattice spacing of GaAs and is therefore strained. In a zinc-blende crystal, shear strain produces a polarization $P_i=2e_{14}e_{jk}$, with $i,j,k$ all different. How large is the resulting electric field in the well, how does it scale with composition, layer thicknesses and material constants, and what becomes of it if the same layer is grown on (001)?

## Answer

### What is assumed

The well is coherent with the substrate: no dislocations relieve the strain. Elasticity and piezoelectricity are linear, the alloy is treated as a uniform medium, and free carriers do not screen the field. The barriers have the lattice constant of the substrate, so they are unstrained.

The Cartesian axes $x,y,z$ are the cubic axes. The symbol $e_{jk}$ with two letters is the tensor strain, so $e_{xy}$ is half the engineering shear angle. The constant $e_{14}$ is a piezoelectric coefficient in C/m². The direction $[111]$ points from a cation to the anion bonded to it along that line; with this choice $e_{14}$ is negative here.

The material inputs are rough values for the alloy: $C_{11}=110$, $C_{12}=52$ and $C_{44}=56$ GPa, $e_{14}=-0.14$ C/m², and relative permittivity 13 in well and barriers. The lattice mismatch between InAs and GaAs is taken as 7.2 %, scaled linearly with the indium fraction $x_{\rm In}$.

### Why only shear strain polarizes the crystal

To first order in strain, the most general law is

$$P_i=\sum_{jk}\Pi_{ijk}e_{jk},\qquad \Pi_{ijk}=\Pi_{ikj}.$$

There is no constant term. The crystal is unchanged by a half-turn about each cubic axis, and each half-turn reverses two components of a vector, so no vector survives all three.

The same half-turns restrict $\Pi_{ijk}$. Let $n_x,n_y,n_z$ be the number of times each letter occurs among its three indices. The half-turn about $x$ reverses $y$ and $z$ and multiplies the coefficient by $(-1)^{n_y+n_z}$. A nonzero coefficient needs $n_y+n_z$ even and, from the other axes, $n_z+n_x$ and $n_x+n_y$ even. The three numbers then have the same parity. Since they add up to 3, they are all odd, and each equals 1. The three indices must be different.

The threefold rotation about $[111]$ permutes $x,y,z$ cyclically, so $\Pi_{xyz}=\Pi_{yzx}=\Pi_{zxy}$. Symmetry in the last two indices makes the other three coefficients equal to these. Calling the common value $e_{14}$,

$$P_x=\Pi_{xyz}e_{yz}+\Pi_{xzy}e_{zy}=2e_{14}e_{yz},$$

and cyclically for $P_y$ and $P_z$. The factor 2 counts the two equal terms; it would be absent if the engineering shear $2e_{yz}$ were used. Strains along the cubic axes do not contribute at this order.

### The strain imposed by the substrate

Write the free lattice constant of the well as $a_w=a_{\rm GaAs}(1+f)$. For $x_{\rm In}=0.15$ the misfit is $f=0.15\times7.2\,\%=1.080\,\%$. Every in-plane length must shrink from $a_w$ to $a_{\rm GaAs}$, so

$$e_\parallel=\frac{a_{\rm GaAs}-a_w}{a_w}=-\frac{f}{1+f}=-1.068\,\%.$$

The substrate fixes the displacement of vectors lying in the plane, but not of those leaving it. With unit normal $\mathbf n$, the general uniform displacement is $u_i=e_\parallel r_i+d_i(\mathbf n\cdot\mathbf r)$, where $\mathbf d$ is free. Its symmetric part is the strain

$$e_{ij}=e_\parallel\delta_{ij}+\tfrac12(d_in_j+n_id_j).$$

The layer chooses $\mathbf d$ to minimize the cubic elastic energy density

$$u=\tfrac12C_{11}\sum_i e_{ii}^2+C_{12}\sum_{i<j}e_{ii}e_{jj}+2C_{44}\sum_{i<j}e_{ij}^2 .$$

In a stable crystal any nonzero strain costs energy. A nonzero $\mathbf d$ gives a nonzero strain, so $u$ is strictly convex in $\mathbf d$ and has one minimum. For $\mathbf n\parallel[111]$ a threefold rotation about $\mathbf n$ leaves the problem unchanged. It must leave the unique minimum unchanged too, so $\mathbf d=\Delta\,\mathbf n$. A half-turn about $[001]$ gives the same conclusion for (001) growth. In both cases $\Delta=e_\perp-e_\parallel$, where $e_\perp$ is the strain along the normal.

A small change of $\mathbf d$ changes the energy by $\delta u=\sum_{ij}\sigma_{ij}n_j\,\delta d_i$, with stress $\sigma_{ij}$. The minimum is thus the state in which the traction $\sum_j\sigma_{ij}n_j$ vanishes: the layer is free to expand along its normal.

### Shear strain on (111)

All products $n_in_j$ equal $1/3$, so

$$e_{xx}=e_{yy}=e_{zz}=e_\parallel+\frac{\Delta}{3},\qquad e_{xy}=e_{yz}=e_{zx}=\frac{\Delta}{3}.$$

The stresses are $\sigma_{xx}=(C_{11}+2C_{12})(e_\parallel+\Delta/3)$ and $\sigma_{xy}=\sigma_{xz}=2C_{44}\Delta/3$. The $x$ component of the traction is $(\sigma_{xx}+\sigma_{xy}+\sigma_{xz})/\sqrt3$. With $S=C_{11}+2C_{12}$, setting it to zero gives

$$S\left(e_\parallel+\frac{\Delta}{3}\right)+\frac{4C_{44}\Delta}{3}=0,$$

and therefore

$$e_{xy}=\frac{\Delta}{3}=-\,r\,e_\parallel,\qquad r=\frac{S}{S+4C_{44}}.$$

In-plane compression, $e_\parallel<0$, gives positive shear components. The ratio $r$ measures how the layer divides its distortion between volume and shape. If $C_{44}$ were very small, $r\to1$; the diagonal strains would vanish and the volume would be conserved to first order. If $C_{44}$ were very large, $r\to0$; the layer would shrink equally in all directions and there would be no shear.

The alloy lies about midway. Here $S=214$ GPa and $S+4C_{44}=438$ GPa, so $r=0.489$ and

$$e_{xy}=0.489\times1.068\,\%=0.522\,\%.$$

Correspondingly $\Delta=1.566\,\%$ and $e_\perp=0.498\,\%$. Numerical minimization with all three components of $\mathbf d$ free reproduces this strain.

### From one component to the full polarization

One Cartesian component is

$$P_x=2e_{14}e_{yz}=2(-0.14)(0.00522)\ \mathrm{C/m^2}=-1.46\times10^{-3}\ \mathrm{C/m^2}.$$

The other two components are equal to it. The vector $(P_x,P_x,P_x)$ is $\sqrt3P_x$ times the unit vector along $[111]$, so its component along the growth axis is

$$P=\mathbf P\cdot\mathbf n=2\sqrt3\,e_{14}e_{xy}=-2.53\times10^{-3}\ \mathrm{C/m^2}.$$

The whole polarization lies along the normal and ends at the interfaces, where it leaves sheets of bound charge of opposite sign. The well is a charged capacitor.

### The field and the role of the barriers

Let $F_w$ and $F_b$ be the field components along $[111]$ in well and barriers, $L_w$ the well width and $L_b$ the total barrier thickness. There is no free charge, so the normal displacement is continuous:

$$\varepsilon_0\varepsilon_wF_w+P=\varepsilon_0\varepsilon_bF_b .$$

A second condition is needed, because bound charge alone does not fix the uniform background field. For zero voltage across the whole stack,

$$F_wL_w+F_bL_b=0,\qquad F_b=-F_w\frac{L_w}{L_b}.$$

Inserting this $F_b$ gives $\varepsilon_0F_w(\varepsilon_w+\varepsilon_bL_w/L_b)=-P$. Multiplication by $L_b$ then yields

$$F_w=-\frac{P\,L_b}{\varepsilon_0(\varepsilon_wL_b+\varepsilon_bL_w)} .$$

For barriers much thicker than the well, this becomes

$$F_\infty=-\frac{P}{\varepsilon_0\varepsilon_w}=\frac{2.53\times10^{-3}}{8.854\times10^{-12}\times13}\ \mathrm{V/m}=2.2\times10^{7}\ \mathrm{V/m}=2.2\times10^{5}\ \mathrm{V/cm}.$$

The field is thus of order $10^5$ V/cm, and nearer to twice that value. Using one Cartesian component in place of the full vector would give $1.27\times10^5$ V/cm, which has the right order of magnitude but is too small by $\sqrt3$.

The positive sign means that the field points along $[111]$, opposite to $\mathbf P$. This direction belongs to the crystal and not to the order of growth: the strain contains $\mathbf n$ twice and is unchanged by $\mathbf n\to-\mathbf n$. If the outward surface normal is $[111]$, the field points to the surface; on the opposite face it points to the substrate.

For a 10 nm well and 200 nm of barrier in total, the equal permittivities cancel from the ratio to $F_\infty$:

$$F_w=F_\infty\frac{L_b}{L_b+L_w}=2.20\times10^5\times\frac{200}{210}\ \mathrm{V/cm}=2.09\times10^5\ \mathrm{V/cm}.$$

The barriers carry the compensating field $-1.05\times10^4$ V/cm. In the opposite limit, $L_b\ll L_w$, the well field tends to $-PL_b/(\varepsilon_0\varepsilon_bL_w)$ and becomes small: the voltage condition then leaves most of the field in the barriers. A discretized Poisson equation agrees with the layer formula for equal and for unequal permittivities.

### How the field scales

Collecting the factors for thick barriers gives

$$|F_\infty|=\frac{2\sqrt3\,|e_{14}|}{\varepsilon_0\varepsilon_w}\;\frac{C_{11}+2C_{12}}{C_{11}+2C_{12}+4C_{44}}\;\frac{f}{1+f}.$$

**Composition.** With the material constants held fixed, the field is nearly proportional to $x_{\rm In}$ through $f$. The denominator $1+f$ lowers it by about 1 % relative to strict proportionality at $x_{\rm In}=0.15$. Over a wide range of composition, $e_{14}$, the elastic constants and the permittivity change as well, and must be replaced by values for each alloy.

**Material constants.** A relative error in $e_{14}$ passes unchanged into the field. A change of 0.01 C/m² in the rough input 0.14 C/m² already shifts the result by 7 %, so the estimate deserves no more than "about $2\times10^5$ V/cm". The elastic constants matter less. Multiplying them all by a common factor changes nothing, and for $C_{44}$ alone

$$\frac{C_{44}}{r}\frac{\partial r}{\partial C_{44}}=-\frac{4C_{44}}{S+4C_{44}}=-(1-r)\approx-0.51 .$$

An increase of 10 % in $C_{44}$ lowers the field by about 5 %.

**Well width.** Between thick barriers the field does not depend on $L_w$, but the potential drop grows in proportion to it, as long as the layer stays coherent and the drop stays too small, compared with the band gap, to create free carriers. For 10 nm,

$$|F_\infty|L_w=2.20\times10^7\ \mathrm{V/m}\times10^{-8}\ \mathrm{m}=220\ \mathrm{mV}.$$

The band edges tilt by 220 meV across the well. Electrons are driven against the field and holes along it, to opposite interfaces.

Whether this tilt is a weak perturbation depends on the confinement energy. For a carrier of charge magnitude $q$ and mass $m$ along the growth axis, in a deep well, that energy is of order $\pi^2\hbar^2/(2mL_w^2)$. It equals the tilt energy $q|F_w|L_w$ at the width

$$L_*=\left(\frac{\pi^2\hbar^2}{2mq|F_w|}\right)^{1/3}.$$

Well below $L_*$ the carrier still spreads over the whole well. Well above it the carrier sits in the triangular corner at one interface. A stronger field or a heavier carrier shifts this crossover to narrower wells, in each case with the power $-1/3$. The comparison assumes band offsets much larger than both energies. In the present layer the offsets are only of order 0.1 eV or somewhat less, smaller than the tilt across 10 nm, so $L_*$ is no more than a rough guide. Each carrier then leaks only into the barrier at the low-energy end of the well. The light electron is weakly bound and reaches far into that barrier, while the heavy hole, whose mass along $[111]$ is large, stays close to the interface.

**Applied voltage.** If the stack is held at $F_wL_w+F_bL_b=V$, then $F_b=(V-F_wL_w)/L_b$. Inserting this in the displacement condition and multiplying by $L_b$ gives

$$F_w=\frac{\varepsilon_bV-PL_b/\varepsilon_0}{\varepsilon_wL_b+\varepsilon_bL_w}.$$

The well becomes flat at $V=PL_b/(\varepsilon_0\varepsilon_b)$. With equal permittivities this is $-F_\infty L_b$, or $-4.4$ V for the 200 nm of barrier considered here. The field has not disappeared: the barriers now carry $-2.2\times10^5$ V/cm. A built-in voltage from doping or surfaces enters in the same way, provided that no free charge lies within the layers.

### Does the field alter the strain that creates it?

The polarized layer stores electrostatic energy, which it can lower by reducing its shear. On (111), $\mathbf P\cdot\mathbf n=g\Delta$ with

$$g=\frac{2\sqrt3\,e_{14}}{3}=\frac{2e_{14}}{\sqrt3}=-0.162\ \mathrm{C/m^2}.$$

The derivative of the elastic energy is the normal stress found above, $du/d\Delta=Se_\parallel+(S+4C_{44})\Delta/3$. Its slope is the stiffness $C_n=(S+4C_{44})/3=146$ GPa. For thick barriers the displacement in the well is zero, and the field energy density is $\tfrac12\varepsilon_0\varepsilon_wF_w^2=(g\Delta)^2/(2\varepsilon_0\varepsilon_w)$. If $\Delta_0$ is the strain difference without the field, the terms that depend on $\Delta$ are

$$\tfrac12C_n(\Delta-\Delta_0)^2+\frac{g^2\Delta^2}{2\varepsilon_0\varepsilon_w}.$$

Setting the derivative to zero gives

$$\Delta=\frac{\Delta_0}{1+\kappa},\qquad \kappa=\frac{g^2}{\varepsilon_0\varepsilon_wC_n}=1.6\times10^{-3}.$$

The field is proportional to $\Delta$ and falls by 0.16 % relative to the uncoupled value. This is far below the uncertainty of the inputs, so the strain may be found first and the field afterwards.

### The same layer on (001)

Now $\mathbf n=(0,0,1)$ and $\mathbf d=\Delta\mathbf n$, so

$$e_{xx}=e_{yy}=e_\parallel,\qquad e_{zz}=e_\perp,\qquad e_{xy}=e_{yz}=e_{zx}=0.$$

Vanishing normal stress, $C_{11}e_\perp+2C_{12}e_\parallel=0$, gives

$$e_\perp=-\frac{2C_{12}}{C_{11}}e_\parallel=\frac{104}{110}\times1.068\,\%=1.010\,\%.$$

The layer is strongly strained; its normal strain is about twice that on (111). Yet each component of $P_i=2e_{14}e_{jk}$ contains a shear strain that is zero, so $\mathbf P=0$. With no polarization and no applied voltage, the field vanishes as well.

This does not rest on the linear law. Stretching the crystal along $z$ and compressing it equally along $x$ and $y$ preserves the half-turns about all three cubic axes. The half-turn about $x$ reverses $P_y$ and $P_z$, and the half-turn about $y$ reverses $P_x$. Any polarization determined by this uniform strain must therefore vanish, at every order in the strain. On (111) the surviving operations are the rotations about $[111]$ and the mirror planes containing it, and these do allow a vector along $[111]$.

### Between the two orientations

A polarization may exist without a field along the growth axis. For growth on (110), $\mathbf n=(1,1,0)/\sqrt2$. The elastic energy is unchanged by $z\to-z$, so its unique minimum has $d_z=0$, and $e_{xz}=e_{yz}=0$. The polarization can then have only the component $P_z=2e_{14}e_{xy}$, which lies in the plane of the layer. In a wide uniform layer it puts no charge on the interfaces and produces no field across the well.

A substrate cut at a small angle $\theta$ from (001) is similar. The components $n_x$, $n_y$, $d_x$ and $d_y$ are at most of order $\theta$. The shears $e_{xz}$ and $e_{yz}$ are then of order $\theta$, while $e_{xy}=(d_xn_y+n_xd_y)/2$ is of order $\theta^2$. In

$$\mathbf P\cdot\mathbf n=2e_{14}(e_{yz}n_x+e_{xz}n_y+e_{xy}n_z)$$

every term is at most of order $\theta^2$. A slight miscut thus gives a growth-axis field no larger than second order in $\theta$. For a tilt toward $[100]$ there is none at all: then $n_y=0$, the elastic energy is unchanged by $y\to-y$, so $d_y=0$ and $e_{yz}=e_{xy}=0$, and all three terms vanish for any $\theta$.

### Where the estimate fails

If dislocations relax part of the misfit, $e_\parallel$ must be replaced by the strain that remains, and the (111) field falls in proportion. The calculation does not say at what thickness this begins.

Free carriers reduce the field when their separated sheet charge becomes comparable with $|P|=2.5\times10^{-3}$ C/m². Strong doping or optical excitation can bring this about, and the field then has to be found together with the carrier distribution.

Polarization terms quadratic in strain are left out. In these arsenides they are not negligible at a strain of 1 %: they can lower the (111) field by some tens of percent, more than the sensitivities to the inputs given above, and fields measured in such wells tend to lie below the linear estimate. Since they grow as the square of the misfit, the near-proportionality to $x_{\rm In}$ also holds only within the linear law. They cannot, however, create a field in the uniformly strained (001) layer. There, a strain-induced polarization needs something that breaks the half-turn symmetry, such as an added shear or a strain gradient. The strains, polarizations and zero-bias fields are collected in the numerical output below.

## Values computed for the example and the checks

```
In fraction x: 0.15
InAs-GaAs lattice mismatch (rough input): 7.2 %
C11, C12, C44 (rough inputs): 110, 52, 56 GPa
e14 (rough input): -0.14 C/m^2
relative permittivity (rough input): 13
vacuum permittivity: 8.8542e-12 F/m
well width: 10 nm
total barrier thickness: 200 nm
misfit f: 1.080 %
in-plane strain e_par: -1.068 %
(111) C11+2C12: 214 GPa
(111) C11+2C12+4C44: 438 GPa
(111) Delta = e_perp-e_par: 1.566 %
(111) normal strain e_perp: 0.498 %
(111) shear strain e_xy: 0.522 %
(111) one component P_x: -1.462e-03 C/m^2
(111) full P along [111]: -2.532e-03 C/m^2
field from one component alone: 1.27e+05 V/cm
(111) field, thick barriers: 2.20e+05 V/cm
(111) same field in SI: 2.20e+07 V/m
(111) well field, finite barriers: 2.09e+05 V/cm
(111) barrier field, finite barriers: -1.05e+04 V/cm
size of potential drop over well, thick barriers: 220 mV
back-action g: -0.162 C/m^2
back-action C_n: 146.0 GPa
back-action g^2/(eps0 eps_r C_n): 1.56e-03 (no unit)
field reduction by back-action: 0.16 %
(001) normal strain e_perp: 1.010 %
(001) largest shear strain: 1.2e-19 (no unit)
(001) size of P: 4.6e-20 C/m^2
symmetry operations left, (111): 6
symmetry operations left, (001): 8
```
